# Endpoint of Secondary-Electron Bremsstrahlung Excited by 3 MeV Protons: verification in Python

```python
"""
Result under test: protons of energy E give free electrons at rest at most
    T_m = 4 m M E / (M + m)^2,  about 6.5 keV for E = 3 MeV,
which is the endpoint of secondary-electron bremsstrahlung for free electrons.
m, M: electron and proton mass; V: proton speed; k: photon energy;
Q: energy transfer; U: binding energy; u: initial electron speed.
The free-electron photon spectrum is S(k) ~ [ln(T_m/k) - 1 + k/T_m] / k.
A binary-encounter model with moving, bound electrons sizes the tail in SiC.
Atomic units are used in the collision model, eV in the kinematics.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from pyscf import gto, scf

EV = const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
m_rest = const.m_e * const.c**2 / EV
M_rest = const.m_p * const.c**2 / EV
E = 3.0e6
ratio = m_rest / M_rest

# ---------- maximum energy transfer ----------
ms, Ms, Vs, v1, v2 = sp.symbols("m M V v1 v2", positive=True)
v1 = sp.Symbol("v1", real=True)
solutions = sp.solve([Ms*Vs - Ms*v1 - ms*v2,
                      Ms*Vs**2 - Ms*v1**2 - ms*v2**2], [v1, v2], dict=True)
moving = [s for s in solutions if sp.simplify(s[v2]) != 0]
assert len(moving) == 1
fraction = sp.simplify(ms*moving[0][v2]**2 / (Ms*Vs**2))
fraction_value = float(fraction.subs({ms: m_rest, Ms: M_rest}))
T_nonrel = 4*m_rest*M_rest*E / (m_rest + M_rest)**2
assert abs(fraction_value*E/T_nonrel - 1) < 1e-10
T_heavy = 4*ratio*E

gamma = 1 + E/M_rest
beta = np.sqrt(1 - 1/gamma**2)
T_rel = 2*m_rest*(beta*gamma)**2 / (1 + 2*gamma*ratio + ratio**2)
# scan of all scattering angles by boosts to and from the centre-of-mass frame
P = np.sqrt(E**2 + 2*E*M_rest)
W = E + M_rest + m_rest
beta_cm = P/W
gamma_cm = 1/np.sqrt(1 - beta_cm**2)
angles = np.linspace(0, np.pi, 1801)
pz_after = -gamma_cm*beta_cm*m_rest*np.cos(angles)
T_angles = gamma_cm*(gamma_cm*m_rest + beta_cm*pz_after) - m_rest
assert np.argmax(T_angles) == len(angles) - 1
assert abs(T_angles.max()/T_rel - 1) < 1e-8

# ---------- Coulomb trajectories: lengths in b0, speeds in V ----------
def attraction(t, s):
    r3 = (s[0]**2 + s[1]**2)**1.5
    return [s[2], s[3], -s[0]/r3, -s[1]/r3]

trajectory_rows = []
for b in (0.5, 1.0, 2.0):
    run = solve_ivp(attraction, (0, 2e4), [-1e4, b, 1.0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-11)
    assert run.success
    transfer = ((run.y[2, -1] - 1)**2 + run.y[3, -1]**2)/4
    assert abs(transfer*(1 + b*b) - 1) < 3e-3   # finite starting distance
    trajectory_rows.append((b, transfer))

# ---------- free-electron photon spectrum ----------
def bracket(x):
    return np.log(1/x) - 1 + x

def free_exponent(x):
    return 1 + (1 - x)/bracket(x)

def spectrum_from_definition(x):
    """Secondary electrons ~1/T^2, each slowing with dT'/ds ~ 1/T'
    and radiating with a cross-section ~ 1/(T' x); energies in T_m."""
    def light(T):
        return quad(lambda t: (1/(t*x))/(1/t), x, T)[0]
    return quad(lambda T: light(T)/T**2, x, 1)[0]

for x in (0.1, 0.3, 0.6, 0.9):
    assert abs(spectrum_from_definition(x)*x/bracket(x) - 1) < 1e-6
    h = 1e-3
    slope = -np.log(spectrum_from_definition(x*(1+h))
                    / spectrum_from_definition(x*(1-h)))/np.log((1+h)/(1-h))
    assert abs(slope/free_exponent(x) - 1) < 1e-3
assert abs(bracket(0.99)/(0.01**2/2) - 1) < 0.01

# ---------- collisions with moving electrons, atomic units ----------
V = np.sqrt(T_heavy/HARTREE/2)

def transfer_cross_section(Q, u, c):
    """dsigma/dQ; c is the cosine between electron velocity and beam."""
    w = np.sqrt(u*u + V*V - 2*u*V*c)
    y = (u*c - V)/w
    x = y + Q/(V*w)
    return 2*np.pi*V*(1 - x*y)/(w*Q**3)

# compare with an explicit azimuth sum of the Rutherford cross-section
phi = np.arange(4000)*2*np.pi/4000
for u, c, Q in ((0.4*V, -0.6, 0.9*V*V), (0.7*V, 0.3, 0.5*V*V)):
    start = np.array([u*np.sqrt(1-c*c), 0, u*c - V])
    w = np.linalg.norm(start)
    x = (Q/V + start[2])/w
    side = np.sqrt(1-x*x)
    end = np.array([side*np.cos(phi), side*np.sin(phi), x+0*phi])
    cos_theta = start @ end / w
    rutherford = 1/(w**4*(1-cos_theta)**2)
    explicit = (w/V)*2*np.pi*rutherford.mean()/(V*w)
    assert abs(explicit/transfer_cross_section(Q, u, c) - 1) < 1e-6

# limit for an electron that meets the proton head-on, finite proton mass
for u in (0.1*V, 0.5*V):
    v_cm = (V - ratio*u)/(1 + ratio)
    gain = ((2*v_cm + u)**2 - u*u)/2
    assert abs(gain/(2*V*(V+u)) - 1) < 4e-3

def bound_spectrum(k, p0, U, n=(60, 50, 20)):
    """Photon yield per electron for a hydrogen-like 1s velocity
    distribution with root-mean-square speed p0 and binding energy U."""
    gt, wt = np.polynomial.legendre.leggauss(n[0])
    gc, wc = np.polynomial.legendre.leggauss(n[1])
    gs, ws = np.polynomial.legendre.leggauss(n[2])
    t = (gt + 1)*np.pi/4
    weight_u = wt*np.pi/4*32/np.pi*np.sin(t)**2*np.cos(t)**4
    u = (p0*np.tan(t))[:, None, None]
    c = gc[None, :, None]
    w = np.sqrt(u*u + V*V - 2*u*V*c)
    inv_low = 1/(V*(w + V - u*c))
    inv_high = 1/(k + U)
    width = np.maximum(inv_high - inv_low, 0)
    inv_Q = inv_low + width*(gs[None, None, :] + 1)/2
    Q = 1/inv_Q
    light = np.maximum(Q - U - k, 0)/k
    values = transfer_cross_section(Q, u, c)*Q*Q*light*width/2
    return np.einsum("i,j,l,ijl->", weight_u, wc/2, ws, values)

def free_spectrum(k):
    x = k/(2*V*V)
    return 2*np.pi/V**2*bracket(x)/k if x < 1 else 0.0

for x in (0.3, 0.6, 0.8):
    k = x*2*V*V
    assert abs(bound_spectrum(k, 1e-4, 0)/free_spectrum(k) - 1) < 2e-3

# ---------- shells of C and Si from unrestricted Hartree-Fock ----------
shells = []
layouts = {"C": [("1s", 0, 1), ("2s2p", 1, 5)],
           "Si": [("1s", 0, 1), ("2s2p", 1, 5), ("3s3p", 5, 9)]}
for atom, layout in layouts.items():
    mol = gto.M(atom=atom, basis="cc-pvtz", spin=2, verbose=0)
    hf = scf.UHF(mol)
    hf.max_cycle = 200
    energy = hf.kernel()
    assert hf.converged
    kinetic = mol.intor("int1e_kin")
    occupied = []
    for s in (0, 1):
        orbitals = hf.mo_coeff[s][:, hf.mo_occ[s] > 0]
        kin = np.einsum("pi,pq,qi->i", orbitals, kinetic, orbitals)
        occupied.append((kin, -hf.mo_energy[s][hf.mo_occ[s] > 0]))
    total_kinetic = sum(part[0].sum() for part in occupied)
    assert abs(-energy/total_kinetic - 1) < 5e-3   # virial theorem
    for name, first, last in layout:
        kin = np.concatenate([part[0][first:last] for part in occupied])
        bind = np.concatenate([part[1][first:last] for part in occupied])
        shells.append((atom+" "+name, len(kin), kin.mean(), bind.mean()))
electrons = sum(s[1] for s in shells)
assert electrons == 20

def sic_spectrum(k, n=(60, 50, 20)):
    return sum(count*bound_spectrum(k, np.sqrt(2*kin), bind, n)
               for _, count, kin, bind in shells)/electrons

def sic_exponent(k):
    return -np.log(sic_spectrum(1.02*k)/sic_spectrum(0.98*k))/np.log(1.02/0.98)

keV = 1000/HARTREE
k_end = 2*V*V
for k in (3*keV, k_end, 10*keV):
    assert abs(sic_spectrum(k)/sic_spectrum(k, (120, 100, 30)) - 1) < 0.01
assert sic_exponent(k_end) > sic_exponent(2*keV)
assert sic_spectrum(3*keV) > 10*sic_spectrum(k_end)

# ---------- printed numbers ----------
print(f"Proton energy: {E/1e6:.2f} MeV")
print(f"Electron rest energy: {m_rest/1e3:.3f} keV")
print(f"Proton rest energy: {M_rest/1e6:.3f} MeV")
print(f"Mass ratio M/m: {1/ratio:.2f}")
print(f"Proton speed / speed of light: {beta:.5f}")
print(f"Endpoint, heavy-proton formula: {T_heavy/1e3:.3f} keV")
print(f"Endpoint, finite proton mass: {T_nonrel/1e3:.3f} keV")
print(f"Endpoint, relativistic: {T_rel/1e3:.3f} keV")
print(f"Endpoint drop per 100 keV proton loss: {4*ratio*1e5:.0f} eV")
print(f"Energy of electron at proton speed: {T_heavy/4e3:.3f} keV")
for b, transfer in trajectory_rows:
    print(f"Trajectory b/b0={b:.1f}: T/T_m={transfer:.4f}, "
          f"formula {1/(1+b*b):.4f}")
print("SiC shells (free-atom UHF/cc-pVTZ, averages per electron):")
for name, count, kin, bind in shells:
    rms = np.sqrt(2*kin/3)
    print(f"{name}: {count} el., kinetic {kin*HARTREE:.1f} eV, "
          f"binding {bind*HARTREE:.1f} eV, "
          f"rms u_z/V {rms/V:.3f}, shift 2mVu_z {2*V*rms*HARTREE/1e3:.2f} keV")
reference = free_spectrum(2*keV)
print("Photon yield per electron relative to free model at 2 keV:")
for energy_keV in (2, 3, 4, 5, 6, 7, 8, 10, 13):
    k = energy_keV*keV
    exponent = f"{free_exponent(k/k_end):.2f}" if k < k_end else "none"
    print(f"k={energy_keV} keV: free {free_spectrum(k)/reference:.3e}, "
          f"SiC {sic_spectrum(k)/reference:.3e}, "
          f"exponent free {exponent}, SiC {sic_exponent(k):.2f}")
print(f"SiC yield at endpoint, same scale: {sic_spectrum(k_end)/reference:.3e}")
print(f"SiC exponent at endpoint: {sic_exponent(k_end):.2f}")
print(f"SiC yield ratio, 3 keV to endpoint: "
      f"{sic_spectrum(3*keV)/sic_spectrum(k_end):.1f}")
print(f"SiC yield ratio, endpoint to 10 keV: "
      f"{sic_spectrum(k_end)/sic_spectrum(10*keV):.1f}")
print("done: every assertion held")
```

Running it gives:

```
Proton energy: 3.00 MeV
Electron rest energy: 510.999 keV
Proton rest energy: 938.272 MeV
Mass ratio M/m: 1836.15
Proton speed / speed of light: 0.07978
Endpoint, heavy-proton formula: 6.535 keV
Endpoint, finite proton mass: 6.528 keV
Endpoint, relativistic: 6.539 keV
Endpoint drop per 100 keV proton loss: 218 eV
Energy of electron at proton speed: 1.634 keV
Trajectory b/b0=0.5: T/T_m=0.8000, formula 0.8000
Trajectory b/b0=1.0: T/T_m=0.5000, formula 0.5000
Trajectory b/b0=2.0: T/T_m=0.2000, formula 0.2000
SiC shells (free-atom UHF/cc-pVTZ, averages per electron):
C 1s: 2 el., kinetic 436.7 eV, binding 308.1 eV, rms u_z/V 0.299, shift 2mVu_z 1.95 keV
C 2s2p: 4 el., kinetic 38.1 eV, binding 15.6 eV, rms u_z/V 0.088, shift 2mVu_z 0.58 keV
Si 1s: 2 el., kinetic 2510.1 eV, binding 1872.4 eV, rms u_z/V 0.716, shift 2mVu_z 4.68 keV
Si 2s2p: 8 el., kinetic 339.2 eV, binding 128.7 eV, rms u_z/V 0.263, shift 2mVu_z 1.72 keV
Si 3s3p: 4 el., kinetic 31.6 eV, binding 11.4 eV, rms u_z/V 0.080, shift 2mVu_z 0.53 keV
Photon yield per electron relative to free model at 2 keV:
k=2 keV: free 1.000e+00, SiC 8.158e-01, exponent free 2.42, SiC 2.48
k=3 keV: free 3.233e-01, SiC 2.563e-01, exponent free 3.28, SiC 3.34
k=4 keV: free 1.051e-01, SiC 8.311e-02, exponent free 4.77, SiC 4.66
k=5 keV: free 2.682e-02, SiC 2.363e-02, exponent free 8.15, SiC 6.90
k=6 keV: free 2.415e-03, SiC 5.056e-03, exponent free 24.07, SiC 10.06
k=7 keV: free 0.000e+00, SiC 1.030e-03, exponent free none, SiC 9.97
k=8 keV: free 0.000e+00, SiC 2.814e-04, exponent free none, SiC 9.55
k=10 keV: free 0.000e+00, SiC 3.682e-05, exponent free none, SiC 8.64
k=13 keV: free 0.000e+00, SiC 4.181e-06, exponent free none, SiC 8.10
SiC yield at endpoint, same scale: 2.077e-03
SiC exponent at endpoint: 10.44
SiC yield ratio, 3 keV to endpoint: 123.4
SiC yield ratio, endpoint to 10 keV: 56.4
done: every assertion held
```
